# The PAW Zero Potential: Cancellation and Role as Local Pseudopotential: test program

```python
"""
Zero potential in the projector augmented-wave (PAW) method.
Result under test: vbar = A*b(r), added on the grid and subtracted in the
sphere, contributes Z = vbar - P^T vbar P, with P = sum_i |smooth_i><proj_i|.
Z vanishes for complete smooth partial waves. For a finite set vbar acts as
part of the local pseudopotential V_loc = v_smooth + vbar.
Model: one electron in v(r) = -1/r, hartree atomic units, hard wall at r_wall.
Radial functions are u(r) = r*R(r); r_c is the sphere radius.
"""
import numpy as np
from numpy.polynomial import Polynomial, legendre
from scipy.linalg import eig, eigh
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.constants import physical_constants

r_c, r_wall = 1.5, 40.0
edges = [0.0, r_c, 10.0, r_wall]
degree, n_quad = 24, 44
hartree_in_mev = 1000 * physical_constants["Hartree energy in eV"][0]

# Continuous piecewise polynomial basis, zero at r = 0 and at the wall
x, wx = legendre.leggauss(n_quad)
n_el = len(edges) - 1
r = np.concatenate([edges[e] + (x + 1) * (edges[e + 1] - edges[e]) / 2
                    for e in range(n_el)])
w = np.concatenate([wx * (edges[e + 1] - edges[e]) / 2 for e in range(n_el)])
leg = legendre.legvander(x, degree)
rows, slopes = [], []
for e in range(n_el):
    part = slice(e * n_quad, (e + 1) * n_quad)
    length = edges[e + 1] - edges[e]
    for k in range(1, degree):
        f, g = np.zeros(r.size), np.zeros(r.size)
        scale = np.sqrt(4 * k + 2)
        f[part] = (leg[:, k + 1] - leg[:, k - 1]) / scale
        g[part] = (2 * k + 1) * leg[:, k] / scale * 2 / length
        rows.append(f)
        slopes.append(g)
for e in range(n_el - 1):
    f, g = np.zeros(r.size), np.zeros(r.size)
    left = slice(e * n_quad, (e + 1) * n_quad)
    right = slice((e + 1) * n_quad, (e + 2) * n_quad)
    len_l, len_r = edges[e + 1] - edges[e], edges[e + 2] - edges[e + 1]
    f[left], g[left] = (x + 1) / 2, 1 / len_l
    f[right], g[right] = (1 - x) / 2, -1 / len_r
    rows.append(f)
    slopes.append(g)
U, dU = np.array(rows), np.array(slopes)
plain_overlap = (U * w) @ U.T
kinetic = 0.5 * (dU * w) @ dU.T
inside = slice(0, n_quad)
rs, ws = r[inside], w[inside]


def match_at_rc(powers, derivatives):
    """Polynomial with the given powers and given derivatives 0..3 at r_c."""
    m = np.array([[Polynomial.basis(p).deriv(d)(r_c) if d else r_c**p
                   for p in powers] for d in range(4)])
    coefficients = np.zeros(max(powers) + 1)
    coefficients[list(powers)] = np.linalg.solve(m, derivatives)
    return Polynomial(coefficients)


v_smooth = match_at_rc((0, 2, 4, 6),
                       [-1 / r_c, 1 / r_c**2, -2 / r_c**3, 6 / r_c**4])


def bump(radius):
    return np.where(radius < r_c, (1 - (radius / r_c)**2)**3, 0.0)


def local_potential(radius, amplitude):
    return np.where(radius < r_c, v_smooth(radius),
                    -1 / radius) + amplitude * bump(radius)


def true_wave(energy):
    """Regular s solution for -1/r as a power series, u = r + ..."""
    a = [1.0, -1.0]
    for k in range(2, 45):
        a.append((-2 * a[k - 1] - 2 * energy * a[k - 2]) / (k * (k + 1)))
    return Polynomial([0.0] + a)


def potential_matrix(l, potential):
    return (U * (w * (potential + l * (l + 1) / (2 * r**2)))) @ U.T


def projectors(energies, amplitude):
    """True waves, smooth waves, and projectors matched to V_loc."""
    true = [true_wave(en) for en in energies]
    smooth = [match_at_rc((1, 3, 5, 7),
                          [t(r_c)] + [t.deriv(d)(r_c) for d in (1, 2, 3)])
              for t in true]
    v_loc = local_potential(rs, amplitude)
    chi = np.array([-0.5 * s.deriv(2)(rs) + (v_loc - en) * s(rs)
                    for s, en in zip(smooth, energies)])
    sm = np.array([s(rs) for s in smooth])
    b_matrix = (sm * ws) @ chi.T
    return true, smooth, np.linalg.inv(b_matrix).T @ chi


def paw_s(energies, amplitude, projector_amplitude=None):
    """PAW Hamiltonian and overlap in the s channel, with smooth waves."""
    if projector_amplitude is None:
        projector_amplitude = amplitude
    true, smooth, proj = projectors(energies, projector_amplitude)
    t, s = (np.array([f(rs) for f in fs]) for fs in (true, smooth))
    dt, ds = (np.array([f.deriv()(rs) for f in fs]) for fs in (true, smooth))
    v_loc = local_potential(rs, amplitude)
    delta_h = (0.5 * ((dt * ws) @ dt.T - (ds * ws) @ ds.T)
               + (t * (-ws / rs)) @ t.T - (s * (ws * v_loc)) @ s.T)
    delta_s = (t * ws) @ t.T - (s * ws) @ s.T
    beta = (U[:, inside] * ws) @ proj.T
    h = (kinetic + potential_matrix(0, local_potential(r, amplitude))
         + beta @ delta_h @ beta.T)
    return h, plain_overlap + beta @ delta_s @ beta.T, s, beta


def spectrum(h, s):
    values, vectors = eig(h, s)
    order = np.argsort(values.real)
    return values.real[order], vectors.real[:, order]


def nearest(values, target):
    return int(np.argmin(abs(values - target)))


def level(energies, amplitude, target, projector_amplitude=None):
    h, s, _, _ = paw_s(energies, amplitude, projector_amplitude)
    values, _ = spectrum(h, s)
    return values[nearest(values, target)]


# All-electron reference levels against the known Coulomb levels
true_s = eigh(kinetic + potential_matrix(0, -1 / r), plain_overlap,
              eigvals_only=True)
true_p = eigh(kinetic + potential_matrix(1, -1 / r), plain_overlap,
              eigvals_only=True)
assert np.allclose([true_s[0], true_s[1], true_p[0]],
                   [-0.5, -0.125, -0.125], atol=1e-8)
print(f"sphere radius {r_c} bohr, wall {r_wall} bohr")
print(f"true 1s, 2s, 2p, 3p (hartree): {true_s[0]:.8f} {true_s[1]:.8f} "
      f"{true_p[0]:.8f} {true_p[1]:.8f}")
print(f"smooth potential at r=0: {v_smooth(0.0):.6f} hartree")

# Complete set: odd Legendre functions, orthogonal on 0 < r < r_c
h, s, _, _ = paw_s([-0.5], 1.0)
values, vectors = spectrum(h, s)
c = vectors[:, nearest(values, -0.125)]
c = c / np.sqrt(c @ s @ c)
psi = (c @ U)[inside]
b_in = bump(rs)
grid_term = np.sum(ws * b_in * psi**2)
print(f"grid term <b> for smooth 2s, A=1: {grid_term:.6e} hartree")
print("complete-set test: waves, <Z> (hartree), norm of Z psi / norm of b psi")
for count in (1, 2, 3, 4, 6, 10):
    basis = legendre.legvander(rs / r_c, 2 * count)[:, 1::2].T
    norms = np.sum(ws * basis**2, axis=1)

    def project(f):
        return ((basis * ws) @ f / norms) @ basis

    expanded = project(psi)
    z_mean = grid_term - np.sum(ws * b_in * expanded**2)
    z_psi = b_in * psi - project(b_in * expanded)
    z_norm = np.sqrt(np.sum(ws * z_psi**2) / np.sum(ws * (b_in * psi)**2))
    print(f"  {count:2d}  {z_mean: .3e}  {z_norm:.3e}")
assert abs(z_mean) < 1e-10 * max(1, grid_term) and z_norm < 1e-7

# Rebuilt projectors: fitted 1s and unfitted 2s for several amplitudes
amplitudes = (0.0, 1.0, 2.0, 4.0)
sets = ([-0.5], [-0.5, 0.5], [-0.5, 0.5, 1.0])
print("reference energies (hartree):", sets[-1])
print("amplitudes A (hartree):", amplitudes)
spreads, worst_fit, smallest_overlap, most_below = [], 0.0, np.inf, 0
for energies in sets:
    errors = []
    for amplitude in amplitudes:
        h, s, _, _ = paw_s(energies, amplitude)
        values, _ = spectrum(h, s)
        fitted = values[nearest(values, -0.5)]
        worst_fit = max(worst_fit, abs(fitted + 0.5))
        errors.append(values[nearest(values, true_s[1])] - true_s[1])
        metric = eigh(s, plain_overlap, eigvals_only=True)
        smallest_overlap = min(smallest_overlap, metric[0])
        most_below = max(most_below, int(np.sum(values < -0.2)))
    spreads.append(max(errors) - min(errors))
    print(f"2s error, {len(energies)} waves (hartree):",
          " ".join(f"{err: .3e}" for err in errors))
    print(f"  spread over the four A listed: {spreads[-1]:.3e} hartree")
assert worst_fit < 1e-8
assert spreads[1] < spreads[0] / 2 and spreads[2] < spreads[1] / 2
print(f"one-wave spread: {spreads[0] * hartree_in_mev:.4f} meV")
print(f"largest 1s error over all cases: {worst_fit:.1e} hartree")
print(f"smallest eigenvalue of PAW overlap: {smallest_overlap:.5f}")
print(f"most s levels below -0.2 hartree (true: 1): {most_below}")

# Frozen projectors made at A=1: slope formula for 2s
h, s, smooth, beta = paw_s([-0.5], 1.0)
values, vectors = spectrum(h, s)
c = vectors[:, nearest(values, -0.125)]
wave = (c @ U)[inside]
expanded = (c @ beta) @ smooth
slope = np.sum(ws * b_in * (wave**2 - expanded**2)) / (c @ s @ c)
step = 1e-3
slope_fd = (level([-0.5], 1 + step, -0.125, 1.0)
            - level([-0.5], 1 - step, -0.125, 1.0)) / (2 * step)
assert abs(slope - slope_fd) < 1e-6
print(f"frozen projectors, 2s dE/dA: formula {slope:.7f}, "
      f"difference {slope_fd:.7f}")

# The 1s state lies in the span: no linear shift, but a quadratic one
small = 0.02
shift = [level([-0.5], 1 + d, -0.5, 1.0) + 0.5
         for d in (-small, small, 2 * small)]
linear = (shift[1] - shift[0]) / (2 * small)
ratio = shift[2] / shift[1]
assert abs(linear) < 1e-4 and abs(ratio - 4) < 0.4
print(f"frozen projectors, 1s shift for A=1+{small}: {shift[1]:.4e} hartree")
print(f"frozen projectors, 1s shift for A=1+{2*small}: {shift[2]:.4e} hartree")
print(f"ratio of the two shifts: {ratio:.4f}; linear slope {linear:.2e}")


# p channel without projectors: V_loc acts alone
def p_levels(amplitude):
    matrix = kinetic + potential_matrix(1, local_potential(r, amplitude))
    return eigh(matrix, plain_overlap)


tuned = brentq(lambda a: p_levels(a)[0][0] - true_p[0], -1.5, 1.0, xtol=1e-10)
p_zero, p_tuned = p_levels(0.0)[0], p_levels(tuned)[0]
p_wave = p_levels(tuned)[1][:, 0] @ U
p_slope = np.sum(w * bump(r) * p_wave**2)
p_slope_fd = (p_levels(tuned + 0.01)[0][0]
              - p_levels(tuned - 0.01)[0][0]) / 0.02
assert abs(p_slope - p_slope_fd) < 1e-6


def log_derivative(amplitude):
    """Outward integration of the p equation at the true 2p energy."""
    def rhs(radius, y):
        v = v_smooth(radius) + amplitude * (1 - (radius / r_c)**2)**3
        return [y[1], 2 * (v + 1 / radius**2 - true_p[0]) * y[0]]
    start = 1e-3
    y = solve_ivp(rhs, (start, r_c), [start**2, 2 * start],
                  method="DOP853", rtol=1e-11, atol=1e-16).y[:, -1]
    return y[1] / y[0]


log_true = 2 / r_c - 0.5  # from the Coulomb 2p function r^2 exp(-r/2)
log_zero, log_tuned = log_derivative(0.0), log_derivative(tuned)
assert abs(log_tuned - log_true) < 1e-5 < abs(log_zero - log_true)
error_zero, error_tuned = p_zero[1] - true_p[1], p_tuned[1] - true_p[1]
assert abs(error_tuned) < 0.2 * abs(error_zero)
print(f"p channel, 2p error at A=0: {p_zero[0] - true_p[0]:.4e} hartree")
print(f"tuned A for 2p: {tuned:.6f} hartree")
print(f"tuned V_loc at r=0: {v_smooth(0.0) + tuned:.6f} hartree")
print(f"p channel dE/dA: formula {p_slope:.7f}, difference {p_slope_fd:.7f}")
print(f"u'/u at r_c (1/bohr): true {log_true:.7f}, A=0 {log_zero:.7f}, "
      f"tuned {log_tuned:.7f}")
print(f"3p error (hartree): A=0 {error_zero:.4e}, tuned {error_tuned:.4e}")

# The same tuned V_loc with one s projector
s_fit = level([-0.5], tuned, -0.5)
s_other = level([-0.5], tuned, true_s[1])
local_only = eigh(kinetic + potential_matrix(0, local_potential(r, tuned)),
                  plain_overlap, eigvals_only=True)[0]
assert abs(s_fit + 0.5) < 1e-8 and abs(local_only + 0.5) > 1e-3
print(f"tuned V_loc, 1s without projector: {local_only:.6f} hartree")
print(f"tuned V_loc, 1s with projector: {s_fit:.8f} hartree")
print(f"tuned V_loc, 2s error with projector: {s_other - true_s[1]:.3e} hartree")
print("OK")
```

It prints:

```
sphere radius 1.5 bohr, wall 40.0 bohr
true 1s, 2s, 2p, 3p (hartree): -0.50000000 -0.12500000 -0.12500000 -0.05555477
smooth potential at r=0: -1.458333 hartree
grid term <b> for smooth 2s, A=1: 1.365138e-02 hartree
complete-set test: waves, <Z> (hartree), norm of Z psi / norm of b psi
   1   8.291e-03  8.792e-01
   2   9.182e-04  4.793e-01
   3   2.678e-05  1.585e-01
   4  -6.596e-08  2.996e-02
   6  -8.653e-12  1.542e-04
  10  -1.492e-16  2.880e-09
reference energies (hartree): [-0.5, 0.5, 1.0]
amplitudes A (hartree): (0.0, 1.0, 2.0, 4.0)
2s error, 1 waves (hartree):  3.808e-04  3.300e-04  3.452e-04  4.104e-04
  spread over the four A listed: 8.040e-05 hartree
2s error, 2 waves (hartree):  7.933e-07  1.664e-06  4.879e-06  7.728e-08
  spread over the four A listed: 4.802e-06 hartree
2s error, 3 waves (hartree):  1.509e-09  1.574e-09  1.602e-09  1.644e-09
  spread over the four A listed: 1.352e-10 hartree
one-wave spread: 2.1877 meV
largest 1s error over all cases: 9.7e-13 hartree
smallest eigenvalue of PAW overlap: 0.48968
most s levels below -0.2 hartree (true: 1): 1
frozen projectors, 2s dE/dA: formula 0.0007179, difference 0.0007179
frozen projectors, 1s shift for A=1+0.02: -2.5413e-07 hartree
frozen projectors, 1s shift for A=1+0.04: -1.0148e-06 hartree
ratio of the two shifts: 3.9931; linear slope 2.21e-08
p channel, 2p error at A=0: 7.1661e-04 hartree
tuned A for 2p: -0.430168 hartree
tuned V_loc at r=0: -1.888502 hartree
p channel dE/dA: formula 0.0017762, difference 0.0017762
u'/u at r_c (1/bohr): true 0.8333333, A=0 0.8646458, tuned 0.8333333
3p error (hartree): A=0 2.4770e-04, tuned 2.3209e-06
tuned V_loc, 1s without projector: -0.414129 hartree
tuned V_loc, 1s with projector: -0.50000000 hartree
tuned V_loc, 2s error with projector: 4.952e-04 hartree
OK
```
